**Effective volume fraction of silica spheres with Debye-length shells**

The program evaluates $\phi_{\rm eff}=\phi(1+\lambda/a)^3$, where $\phi$ is the bare volume fraction, $a$ the particle radius and $\lambda$ the Debye length. For 30 nm silica at 10 percent by weight in 1 mM monovalent salt, it gives $\phi_{\rm eff}=0.212$; for 10 percent by volume it gives 0.442. It asserts that the decay length and surface charge from a numerical Poisson–Boltzmann solution at 1 mV agree with the linear formulas. It also places spheres at random and asserts that the sampled covered volume matches $\phi_{\rm eff}$ when shells exclude one another, and is smaller when only the cores do. The pair repulsion is tested against the force from midplane stresses, with both resting on superposed single-sphere potentials, and the van der Waals formula against direct integration. For an assumed 40 mV zeta potential, counterions lower the result to 0.186 if they are counted as spread evenly through the water. This overstates their effect, because they gather near the charged surfaces. A hard sphere matched to the soft pair repulsion has a shell of 1.65 Debye lengths with salt screening alone, so the one-Debye-length shell is a convention rather than a measure of thermal exclusion.

## Check in Python

```python
"""Effective volume fraction of charged silica spheres in dilute 1:1 salt.

Result under test: phi_eff = phi * (1 + lam/a)**3, where
  a    particle radius, lam  Debye length (thickness of the excluded shell),
  phi  bare volume fraction, obtained from the mass fraction of solids.
The shells of different particles are not allowed to overlap.
Lengths are in nm unless a name says otherwise; energies are in kT.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_bvp
from scipy.spatial import cKDTree

# Inputs: the posed values and rough typical material values
diameter = 30.0
a = diameter / 2
mass_fraction = 0.10
salt_mM = 1.0
temperature = 298.15
eps_r = 78.4
rho_silica, rho_water = 2.2, 0.997      # g/cm3
rho_silica_low = 2.0                    # g/cm3, more porous silica
zeta_mV = 40.0                          # magnitude
hamaker_zJ = 8.0
radius_spread = 0.10                    # standard deviation / mean
pH = 9.0

kT = const.k * temperature
eps = eps_r * const.epsilon_0
thermal_mV = 1e3 * kT / const.e


def volume_fraction(w, rho_s):
    solid, water = w / rho_s, (1 - w) / rho_water
    return solid / (solid + water)


def debye_length(ionic_strength_mM):
    n = ionic_strength_mM * const.N_A   # 1 mM = 1 mol/m3
    return 1e9 * np.sqrt(eps * kT / (2 * n * const.e**2))


def effective_fraction(phi_bare, shell):
    return phi_bare * (1 + shell / a)**3


phi = volume_fraction(mass_fraction, rho_silica)
lam = debye_length(salt_mM)
factor = (1 + lam / a)**3
phi_eff = effective_fraction(phi, lam)

# Test: full Poisson-Boltzmann equation around one sphere, u = r*e*psi/kT
def solve_sphere(surface_mV):
    y0 = surface_mV / thermal_mV
    coefficient = 1e-18 * const.e**2 * salt_mM * const.N_A / (eps * kT)

    def equations(r, u):
        y = u[0] / r
        return np.vstack((u[1], r * coefficient * (np.exp(y) - np.exp(-y))))

    def boundary(left, right):
        return np.array([left[0] - a * y0, right[0]])

    r = np.linspace(a, a + 120.0, 400)
    start = a * y0 * np.exp(-(r - a) / 10.0)
    solution = solve_bvp(equations, boundary, r, np.vstack((start, -start / 10)),
                         tol=1e-7, max_nodes=20000)
    assert solution.success
    u, du = solution.sol(a)
    gradient = (du / a - u / a**2) * kT / const.e * 1e9   # V/m
    return solution.sol, -eps * gradient                  # charge in C/m2


def linear_charge(surface_mV):
    return eps * surface_mV * 1e-3 * (1 / a + 1 / lam) * 1e9


weak, weak_charge = solve_sphere(1.0)
r1, r2 = a + 20.0, a + 40.0
decay_numeric = (r2 - r1) / np.log(weak(r1)[0] / weak(r2)[0])
assert abs(decay_numeric / lam - 1) < 2e-3
assert abs(weak_charge / linear_charge(1.0) - 1) < 2e-3

# Test: place spheres at random and measure the covered volume by points
rng = np.random.default_rng(7)
count = 400
core_volume = 4 * np.pi * a**3 / 3
box = (count * core_volume / phi)**(1 / 3)
solid_mass = count * core_volume * rho_silica
water_mass = (box**3 - count * core_volume) * rho_water
assert abs(solid_mass / (solid_mass + water_mass) - mass_fraction) < 1e-10


def covered_fraction(minimum_distance, samples=400000):
    centres = np.empty((count, 3))
    placed = 0
    for _ in range(200000):
        trial = rng.random(3) * box
        gap = centres[:placed] - trial
        gap -= box * np.round(gap / box)
        if np.all(np.sum(gap**2, axis=1) >= minimum_distance**2):
            centres[placed] = trial
            placed += 1
            if placed == count:
                break
    assert placed == count
    tree = cKDTree(centres, boxsize=box)
    distance, _ = tree.query(rng.random((samples, 3)) * box)
    return np.mean(distance < a + lam)


covered_shells = covered_fraction(2 * (a + lam))
covered_cores = covered_fraction(2 * a)
# Four standard deviations of the point sampling are about 0.0026
assert abs(covered_shells - phi_eff) < 0.0026
assert covered_cores < phi_eff - 0.003

# Neglected effect: counterions released by the particles add to screening
strong, sigma = solve_sphere(zeta_mV)
number_density = phi / (core_volume * 1e-27)              # per m3 of slurry
charge_per_particle = sigma * 4 * np.pi * (a * 1e-9)**2
counterion_mM = (number_density * charge_per_particle
                 / (const.e * const.N_A * (1 - phi)))
lam_counter = debye_length(salt_mM + counterion_mM / 2)
phi_eff_counter = effective_fraction(phi, lam_counter)
assert lam_counter < lam and sigma > linear_charge(zeta_mV)

# Neglected effect: soft repulsion between two particles, by superposition
r_far = a + 5 * lam
far_mV = thermal_mV * strong(r_far)[0] * np.exp((r_far - a) / lam) / a
assert far_mV < zeta_mV


def repulsion(r, length):
    strength = 4 * np.pi * eps * (a * far_mV * 1e-3)**2 * 1e-9 / kT
    return strength * np.exp(-(r - 2 * a) / length) / r


def midplane_force(r):
    """Osmotic plus Maxwell stress of two superposed potentials, kT/nm."""
    def stress(rho):
        s = np.sqrt(rho**2 + r**2 / 4)
        psi = 2 * far_mV * 1e-3 * a * np.exp(-(s - a) / lam) / s
        slope = -psi * (1 / lam + 1 / s) * rho / s
        return 2 * np.pi * rho * eps / 2 * (psi**2 / lam**2 + slope**2)
    return quad(stress, 0, 300, limit=200)[0] * 1e-9 / kT


r_touch = 2 * (a + lam)
step = 1e-3
force = (repulsion(r_touch - step, lam)
         - repulsion(r_touch + step, lam)) / (2 * step)
assert abs(midplane_force(r_touch) / force - 1) < 1e-5


def virial_diameter(length):
    integral = quad(lambda r: -np.expm1(-repulsion(r, length)) * r**2,
                    2 * a, 2 * a + 40 * length, limit=200)[0]
    return ((2 * a)**3 + 3 * integral)**(1 / 3)


d_virial = virial_diameter(lam)
d_virial_counter = virial_diameter(lam_counter)
phi_virial = phi * (d_virial / diameter)**3
phi_virial_counter = phi * (d_virial_counter / diameter)**3

# Neglected effect: van der Waals attraction at a surface gap of 2*lam
def hamaker_energy(r):
    x = r**2 - 4 * a**2
    bracket = 2 * a**2 / x + 2 * a**2 / r**2 + np.log(x / r**2)
    return -hamaker_zJ * 1e-21 / kT * bracket / 6


def attraction_integral(r):
    """Sum of inverse-sixth-power attractions over both spheres."""
    def layer(R):
        one_sphere = 4 * np.pi * a**3 / 3 / (R**2 - a**2)**3
        return one_sphere * np.pi * R / r * (a**2 - (r - R)**2)
    total = quad(layer, r - a, r + a, epsabs=0, epsrel=1e-10)[0]
    return -hamaker_zJ * 1e-21 / kT * total / np.pi**2


vdw = hamaker_energy(r_touch)
assert abs(attraction_integral(r_touch) / vdw - 1) < 1e-6

# Neglected effects: silica density and spread in radius
phi_low = volume_fraction(mass_fraction, rho_silica_low)
nodes, weights = np.polynomial.hermite_e.hermegauss(6)
radii = a * (1 + radius_spread * nodes)
phi_eff_spread = phi * (np.sum(weights * (radii + lam)**3)
                        / np.sum(weights * radii**3))
spacing = (core_volume / phi)**(1 / 3)
hydroxide_mM = 1e3 * 10**(pH - 14)


def show(label, value, digits, unit=""):
    print(f"{label}: {value:.{digits}f} {unit}".rstrip())


show("Particle diameter", diameter, 0, "nm")
show("Solids by weight", 100 * mass_fraction, 0, "%")
show("Salt concentration", salt_mM, 1, "mM")
show("Temperature", temperature, 2, "K")
show("Relative permittivity of water", eps_r, 1)
show("Silica density", rho_silica, 1, "g/cm3")
show("Water density", rho_water, 3, "g/cm3")
show("Solid volume per g slurry", mass_fraction / rho_silica, 5, "cm3")
show("Water volume per g slurry", (1 - mass_fraction) / rho_water, 5, "cm3")
show("Bare volume fraction", phi, 4)
show("Debye length", lam, 2, "nm")
show("Decay length, numerical Poisson-Boltzmann", decay_numeric, 2, "nm")
show("Shell-to-radius ratio", lam / a, 4)
show("Effective diameter", 2 * (a + lam), 2, "nm")
show("Volume enlargement factor", factor, 3)
show("EFFECTIVE VOLUME FRACTION, 10 wt%", phi_eff, 4)
show("Effective volume fraction if 10 vol%", effective_fraction(0.10, lam), 4)
show("Covered fraction, shells exclude (sampled)", covered_shells, 4)
show("Covered fraction, only cores exclude (sampled)", covered_cores, 4)
show("Spacing, cube root of volume per particle", spacing, 1, "nm")
show("Assumed zeta potential magnitude", zeta_mV, 0, "mV")
show("Surface charge, linear", 1e3 * linear_charge(zeta_mV), 2, "mC/m2")
show("Surface charge, full equation", 1e3 * sigma, 2, "mC/m2")
show("Elementary charges per particle", charge_per_particle / const.e, 0)
show("Counterions in the water", counterion_mM, 3, "mM")
show("Debye length with counterions", lam_counter, 2, "nm")
show("Effective fraction with counterions", phi_eff_counter, 4)
show("Far-field surface potential", far_mV, 1, "mV")
show("Repulsion at gap of two Debye lengths", repulsion(r_touch, lam), 2, "kT")
show("Hamaker constant", hamaker_zJ, 0, "zJ")
show("Van der Waals energy at that gap", vdw, 4, "kT")
show("Virial diameter, salt only", d_virial, 1, "nm")
show("Virial shell / Debye length", (d_virial / 2 - a) / lam, 2)
show("Virial effective fraction, salt only", phi_virial, 3)
show("Virial diameter with counterions", d_virial_counter, 1, "nm")
show("Virial effective fraction with counterions", phi_virial_counter, 3)
show("Lower silica density", rho_silica_low, 1, "g/cm3")
show("Effective fraction at lower density", effective_fraction(phi_low, lam), 4)
show("Radius spread", 100 * radius_spread, 0, "%")
show("Effective fraction with radius spread", phi_eff_spread, 4)
show("Slurry pH", pH, 0)
show("Hydroxide concentration at this pH", hydroxide_mM, 3, "mM")
print("OK")
```

It prints:

```
Particle diameter: 30 nm
Solids by weight: 10 %
Salt concentration: 1.0 mM
Temperature: 298.15 K
Relative permittivity of water: 78.4
Silica density: 2.2 g/cm3
Water density: 0.997 g/cm3
Solid volume per g slurry: 0.04545 cm3
Water volume per g slurry: 0.90271 cm3
Bare volume fraction: 0.0479
Debye length: 9.61 nm
Decay length, numerical Poisson-Boltzmann: 9.61 nm
Shell-to-radius ratio: 0.6409
Effective diameter: 49.23 nm
Volume enlargement factor: 4.418
EFFECTIVE VOLUME FRACTION, 10 wt%: 0.2118
Effective volume fraction if 10 vol%: 0.4418
Covered fraction, shells exclude (sampled): 0.2108
Covered fraction, only cores exclude (sampled): 0.2049
Spacing, cube root of volume per particle: 66.6 nm
Assumed zeta potential magnitude: 40 mV
Surface charge, linear: 4.74 mC/m2
Surface charge, full equation: 4.98 mC/m2
Elementary charges per particle: 88
Counterions in the water: 0.519 mM
Debye length with counterions: 8.57 nm
Effective fraction with counterions: 0.1859
Far-field surface potential: 39.0 mV
Repulsion at gap of two Debye lengths: 1.99 kT
Hamaker constant: 8 zJ
Van der Waals energy at that gap: -0.0055 kT
Virial diameter, salt only: 61.7 nm
Virial shell / Debye length: 1.65
Virial effective fraction, salt only: 0.417
Virial diameter with counterions: 58.5 nm
Virial effective fraction with counterions: 0.356
Lower silica density: 2.0 g/cm3
Effective fraction at lower density: 0.2319
Radius spread: 10 %
Effective fraction with radius spread: 0.2079
Slurry pH: 9
Hydroxide concentration at this pH: 0.010 mM
OK
```
